# Oxidation Rate of a Silicon Wire and Its Logarithmic Diffusion Resistance: a program that tests the result

```python
# Result under test: recession rate of a cylindrical silicon core in its oxide,
#   -da/dt = (Cs/n) / [1/k + a/(b h) + (a/D) ln(b/a)]
# a: silicon core radius, b: outer oxide radius, Cs: oxidant solubility,
# n: oxidant molecules used per volume of silicon, k: reaction constant,
# h: surface transfer coefficient, D: oxidant diffusivity in oxide.
# gamma: oxide volume / consumed silicon volume. Lengths in nm, times in s.
# Concentrations c are in units of Cs; eps = Cs/n.
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, zero_Celsius

# Rough typical inputs for steam oxidation near 1100 C
temp_c = 1100.0
solubility = 3.0e19       # cm^-3
silicon_density = 5.0e22  # cm^-3
molecules_per_si = 2      # Si + 2 H2O -> SiO2 + 2 H2
diff_cm, k_cm, h_cm = 1.0e-9, 2.0e-4, 0.1
gamma = 2.25
a0, a1 = 1000.0, 500.0
n_si = molecules_per_si * silicon_density
eps = solubility / n_si
D, k, h = diff_cm * 1e14, k_cm * 1e7, h_cm * 1e7


def outer(a, start=a0):
    return np.sqrt(a**2 + gamma * (start**2 - a**2))


def recession(a, b, kk=k, dd=D):
    return eps / (1 / kk + a / (b * h) + a * np.log(b / a) / dd)


def flat_recession(x):
    return eps / (1 / k + 1 / h + x / D)


def elapsed(a, ratio=eps):
    b = outer(a)
    diffusion = (b**2 * np.log(b / a0) / (gamma - 1)
                 + a**2 * np.log(a / a0)) / (2 * D)
    return ((a0 - a) / k + (b - a0) / ((gamma - 1) * h) + diffusion) / ratio


def radial_solution(a, b, cells=800):
    """Finite differences for c'' + c'/r = 0 with both boundary laws."""
    r = np.linspace(a, b, cells + 1)
    d = r[1] - r[0]
    m = np.zeros((cells + 1, cells + 1))
    rhs = np.zeros(cells + 1)
    i = np.arange(1, cells)
    m[i, i - 1] = 1 - d / (2 * r[i])
    m[i, i] = -2
    m[i, i + 1] = 1 + d / (2 * r[i])
    m[0, 0] = -2 - 2 * d * k / D + d**2 * k / (D * a)
    m[0, 1] = 2
    surface = 2 * d * h / D + d**2 * h / (D * b)
    m[-1, -2] = 2
    m[-1, -1] = -2 - surface
    rhs[-1] = -surface
    return r, np.linalg.solve(m, rhs)


b1 = outer(a1)
x1 = b1 - a1
rate = recession(a1, b1)

# Rate and profile against the differential equation
r_grid, c_grid = radial_solution(a1, b1)
rate_fd = eps * k * c_grid[0]
assert abs(rate_fd / rate - 1) < 1e-5
total = 1 / (a1 * k) + 1 / (b1 * h) + np.log(b1 / a1) / D
profile = (1 / (a1 * k) + np.log(r_grid / a1) / D) / total
assert np.max(np.abs(profile - c_grid)) < 1e-5

# Flat limit from the differential equation at very large radius
_, c_flat = radial_solution(1e8, 1e8 + x1)
assert abs(eps * k * c_flat[0] / flat_recession(x1) - 1) < 1e-4

# Time law against direct numerical integration of the rate
time_num = quad(lambda a: 1 / recession(a, outer(a)), a1, a0,
                epsabs=1e-7, epsrel=1e-10)[0]
assert abs(time_num / elapsed(a1) - 1) < 1e-8


# Thickness growth against differences along the path
def thickness_rate(a):
    b = outer(a)
    return recession(a, b) * (1 + (gamma - 1) * a / b)


step = 0.1
dx = (outer(a1 - step) - a1 + step) - (outer(a1 + step) - a1 - step)
dt = quad(lambda a: 1 / recession(a, outer(a)), a1 - step, a1 + step)[0]
assert abs(dx / dt / thickness_rate(a1) - 1) < 1e-5


def thickness_ratio(a):
    return thickness_rate(a) / (gamma * flat_recession(outer(a) - a))


a_early = 900.0
assert thickness_ratio(a_early) < 1 < thickness_ratio(a1)
assert rate > flat_recession(x1)

# Slowest recession: peak condition against a direct search
a_slow = brentq(lambda a: np.log(outer(a) / a) - 1
                - (gamma - 1) * a**2 / outer(a)**2, 50, 900)
scan = np.linspace(1, 999, 99801)
a_scan = scan[np.argmin(recession(scan, outer(scan)))]
assert abs(a_scan - a_slow) < 1.0
assert recession(1e-3, outer(1e-3)) > 0.99 * eps * k


def transient_time(ratio, cells=160):
    """Fractional excess over the steady-law time from a_early to a1.

    Includes storage, oxide flow and moving boundaries.

    Material coordinate w = outer^2 - r^2, scaled by its full range.
    """
    dz = 1 / cells
    face = np.arange(1, cells) * dz
    mid = (np.arange(cells) + 0.5) * dz

    def rhs(t, y):
        c, a = y[:-1], y[-1]
        b = outer(a)
        width = b**2 - a**2
        dw = width * dz
        g_in = 8 * D * (a**2 + dw / 4) / dw
        quadratic = 2 * a * gamma * ratio * k
        linear = 2 * a * k + g_in
        c_in = 2 * g_in * c[-1] / (
            linear + np.sqrt(linear**2 + 4 * quadratic * g_in * c[-1]))
        speed = ratio * k * c_in
        growth = 2 * gamma * a * speed
        g_out = 8 * D * (b**2 - dw / 4) / dw
        c_out = (2 * b * h + g_out * c[0]) / (2 * b * h + g_out)
        flow = np.empty(cells + 1)
        flow[0] = 2 * b * h * (1 - c_out)
        flow[1:-1] = (4 * D * (b**2 - face * width) * (c[:-1] - c[1:]) / dw
                      - face * growth * (c[:-1] + c[1:]) / 2)
        flow[-1] = 2 * a * k * c_in
        dc = (flow[:-1] - flow[1:]) / dw - c * growth / width
        return np.append(dc, -speed)

    def reached(t, y):
        return y[-1] - a1
    reached.terminal = True
    b = outer(a_early)
    r = np.sqrt(b**2 - mid * (b**2 - a_early**2))
    resistance = (1 / (a_early * k) + 1 / (b * h)
                  + np.log(b / a_early) / D)
    start = (1 / (a_early * k) + np.log(r / a_early) / D) / resistance
    guess = elapsed(a1, ratio) - elapsed(a_early, ratio)
    sol = solve_ivp(rhs, (0, 2 * guess), np.append(start, a_early),
                    method="BDF", rtol=1e-7, atol=1e-8, events=reached)
    assert sol.success and len(sol.t_events[0]) == 1
    return sol.t_events[0][0] / guess - 1


delay = transient_time(eps)
delay_100 = transient_time(100 * eps)
assert abs(delay) < gamma * eps
assert delay_100 > 10 * abs(delay)


# Newtonian viscous stress in Pa; viscosity in Pa s. Shear thinning is left out,
# though it would matter at 1e12 Pa s, where the core shear stress is 0.27 GPa.
def stresses(a, b, speed, viscosity):
    c = (gamma - 1) * a * speed
    radial = -2 * viscosity * c * (1 / a**2 - 1 / b**2)
    tension = 2 * viscosity * c / b**2
    return radial, tension


def velocity(r):
    return (gamma - 1) * a1 * rate / r


def velocity_slope(r):
    return (velocity(r + 0.01) - velocity(r - 0.01)) / 0.02


eta_test = 1e12
radial_num = -quad(lambda r: 2 * eta_test
                   * (velocity(r) / r - velocity_slope(r)) / r, a1, b1)[0]
radial_test, tension_test = stresses(a1, b1, rate, eta_test)
assert abs(radial_num / radial_test - 1) < 1e-5
mean_num = radial_num - 2 * eta_test * velocity_slope(a1)
assert abs(mean_num / tension_test - 1) < 1e-4

kelvin = temp_c + zero_Celsius
volume_k, volume_d = 15.0, 75.0   # rough activation volumes, cubic angstrom
orientation = 1.7               # rough ratio of k between crystal faces

print(f"Temperature: {temp_c:.0f} C = {kelvin:.2f} K")
print(f"Oxidant solubility Cs: {solubility:.2e} cm^-3")
print(f"Silicon atom density: {silicon_density:.2e} cm^-3")
print(f"Molecules used per Si atom: {molecules_per_si}")
print(f"Oxidant need n: {n_si:.2e} cm^-3; Cs/n: {eps:.2e}")
print(f"D: {diff_cm:.2e} cm^2/s = {D:.2e} nm^2/s")
print(f"k: {k_cm:.2e} cm/s = {k:.2e} nm/s")
print(f"h: {h_cm:.2e} cm/s = {h:.2e} nm/s")
print(f"Volume ratio gamma: {gamma:.2f}")
print(f"Initial radius: {a0:.0f} nm; present core radius: {a1:.0f} nm")
print(f"Outer radius: {b1:.2f} nm; oxide thickness: {x1:.2f} nm")
print(f"ln(b/a): {np.log(b1 / a1):.5f}")
print(f"Effective length a ln(b/a): {a1 * np.log(b1 / a1):.2f} nm")
print(f"Reaction resistance: {1 / k:.4e} s/nm")
print(f"Surface resistance: {a1 / (b1 * h):.4e} s/nm")
print(f"Diffusion resistance: {a1 * np.log(b1 / a1) / D:.4e} s/nm")
print(f"Total resistance: {eps / rate:.4e} s/nm")
print(f"C(a)/Cs: {profile[0]:.5f}; C(b)/Cs: {profile[-1]:.6f}")
print(f"Recession rate: {rate:.5f} nm/s = {rate * 60:.3f} nm/min")
print(f"Recession, finite differences: {rate_fd:.5f} nm/s")
print(f"Thickness growth rate: {thickness_rate(a1):.5f} nm/s")
print(f"Flat recession at same thickness: {flat_recession(x1):.5f} nm/s")
print(f"Wire/flat recession ratio: {rate / flat_recession(x1):.4f}")
print(f"Wire/flat thickness-rate ratio: {thickness_ratio(a1):.4f}")
print(f"Same thickness ratio at a={a_early:.0f} nm: "
      f"{thickness_ratio(a_early):.4f}")
print(f"Elapsed time: {elapsed(a1):.1f} s = {elapsed(a1) / 3600:.3f} h")
print(f"Core radius at diffusion-resistance peak: {a_slow:.1f} nm")
print(f"Recession rate there: {recession(a_slow, outer(a_slow)):.5f} nm/s")
print(f"Stress-free limit of rate as a->0: {eps * k:.3f} nm/s")
print(f"Dilution parameter gamma Cs/n: {gamma * eps:.3e}")
print(f"Transient time excess (last two digits uncertain): {100 * delay:.4f} %")
print(f"Time excess with Cs raised 100-fold: {100 * delay_100:.2f} %")
print(f"Activation volumes, k and D: {volume_k:.0f}, {volume_d:.0f} A^3")
for eta in (1e11, 1e12):
    radial, tension = stresses(a1, b1, rate, eta)
    k_factor = np.exp(radial * volume_k * 1e-30 / (k_boltzmann * kelvin))
    d_factor = np.exp(tension * volume_d * 1e-30 / (k_boltzmann * kelvin))
    changed = recession(a1, b1, k * k_factor, D * d_factor)
    print(f"Viscosity {eta:.0e} Pa s: radial stress {radial / 1e9:.4f} GPa")
    print(f"  mean tension: {tension / 1e9:.4f} GPa")
    print(f"  factors on k and D: {k_factor:.4f}, {d_factor:.4f}")
    print(f"  one-pass Newtonian rate change: {100 * (changed / rate - 1):.2f} %")
slow_face = recession(a1, b1, k / orientation)
print(f"Rate change if k is {orientation:.1f} times smaller all round: "
      f"{100 * (slow_face / rate - 1):.2f} %")
shrink = 20
a_small, b_small = a1 / shrink, b1 / shrink
small_rate = recession(a_small, b_small)
small_radial, small_tension = stresses(a_small, b_small, small_rate, 1e12)
print(f"Shrunken wire: a={a_small:.1f} nm, b={b_small:.2f} nm")
print(f"  stress-free recession rate: {small_rate:.4f} nm/s")
print(f"  Newtonian radial stress at 1e12 Pa s: {small_radial / 1e9:.1f} GPa")
print(f"  Newtonian mean tension: {small_tension / 1e9:.2f} GPa")
print("success")
```

Running it gives:

```
Temperature: 1100 C = 1373.15 K
Oxidant solubility Cs: 3.00e+19 cm^-3
Silicon atom density: 5.00e+22 cm^-3
Molecules used per Si atom: 2
Oxidant need n: 1.00e+23 cm^-3; Cs/n: 3.00e-04
D: 1.00e-09 cm^2/s = 1.00e+05 nm^2/s
k: 2.00e-04 cm/s = 2.00e+03 nm/s
h: 1.00e-01 cm/s = 1.00e+06 nm/s
Volume ratio gamma: 2.25
Initial radius: 1000 nm; present core radius: 500 nm
Outer radius: 1391.94 nm; oxide thickness: 891.94 nm
ln(b/a): 1.02385
Effective length a ln(b/a): 511.92 nm
Reaction resistance: 5.0000e-04 s/nm
Surface resistance: 3.5921e-07 s/nm
Diffusion resistance: 5.1192e-03 s/nm
Total resistance: 5.6196e-03 s/nm
C(a)/Cs: 0.08897; C(b)/Cs: 0.999936
Recession rate: 0.05338 nm/s = 3.203 nm/min
Recession, finite differences: 0.05338 nm/s
Thickness growth rate: 0.07736 nm/s
Flat recession at same thickness: 0.03185 nm/s
Wire/flat recession ratio: 1.6764
Wire/flat thickness-rate ratio: 1.0796
Same thickness ratio at a=900 nm: 0.9746
Elapsed time: 6489.3 s = 1.803 h
Core radius at diffusion-resistance peak: 455.6 nm
Recession rate there: 0.05310 nm/s
Stress-free limit of rate as a->0: 0.600 nm/s
Dilution parameter gamma Cs/n: 6.750e-04
Transient time excess (last two digits uncertain): 0.0284 %
Time excess with Cs raised 100-fold: 2.90 %
Activation volumes, k and D: 15, 75 A^3
Viscosity 1e+11 Pa s: radial stress -0.0232 GPa
  mean tension: 0.0034 GPa
  factors on k and D: 0.9818, 1.0137
  one-pass Newtonian rate change: 1.08 %
Viscosity 1e+12 Pa s: radial stress -0.2325 GPa
  mean tension: 0.0344 GPa
  factors on k and D: 0.8320, 1.1460
  one-pass Newtonian rate change: 10.87 %
Rate change if k is 1.7 times smaller all round: -5.86 %
Shrunken wire: a=25.0 nm, b=69.60 nm
  stress-free recession rate: 0.3967 nm/s
  Newtonian radial stress at 1e12 Pa s: -34.5 GPa
  Newtonian mean tension: 5.12 GPa
success
```
